# Following Ferroelectric–Dielectric Load-Line Solutions by Pseudo-Arclength Continuation: a numerical check

```python
"""Ferroelectric film + linear dielectric between electrodes, in one dimension.

Result under test: if eps0*eps_b*|alpha| < 1, all solutions of the Poisson
problem have uniform polarization P in the film and obey the load line
    V - sigma/C_d = A*P + B*P**3,
    A = L*alpha + 1/C_d,  B = L*beta,
    L = t_f + t_d*eps_b/eps_d,  C_d = eps0*eps_d/t_d,
and pseudo-arclength continuation of the discretized field equations follows
this curve through its folds, finding all coexisting states.

Symbols: t_f, t_d thicknesses of film and dielectric; eps_b background
permittivity of the film; eps_d permittivity of the dielectric; film law
E = alpha*P + beta*P**3; D = eps0*eps_b*E + P in the film; sigma is the fixed
interface charge (D_dielectric - D_film = sigma); V is the potential of the
film-side electrode, the other electrode being grounded.
Units: nm, V, C/m^2; fields in V/nm.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

EPS0 = epsilon_0 * 1e9          # C/m^2 per V/nm
ALPHA, BETA = -1.0, 25.0
T_F, T_D = 10.0, 1.5
EPS_B, EPS_D = 20.0, 30.0
SIGMA = 0.02
P_ZERO_FIELD = np.sqrt(-ALPHA / BETA)


class Stack:
    """Finite-volume equations; unknowns are inner potentials, film P, V."""

    def __init__(self, t_d=T_D, eps_b=EPS_B, sigma=SIGMA, nf=12, nd=4):
        shape = 1 + 0.5 * np.sin(np.pi * (np.arange(nf) + 0.5) / nf)
        film = T_F * shape / shape.sum()
        diel = t_d * np.arange(1, nd + 1) / np.arange(1, nd + 1).sum()
        self.h = np.concatenate([film, diel])
        self.eps = np.concatenate([np.full(nf, eps_b), np.full(nd, EPS_D)])
        self.nf, self.nphi, self.sigma = nf, nf + nd - 1, sigma
        self.weights = np.concatenate([
            np.full(self.nphi, 1 / self.nphi),
            np.full(nf, 1 / (nf * P_ZERO_FIELD**2)), [1.0]])
        self.voltage_row = np.zeros(self.nphi + nf + 1)
        self.voltage_row[-1] = 1.0

    def polarization(self, y):
        return y[self.nphi:self.nphi + self.nf]

    def fields(self, y):
        phi = np.concatenate([y[-1:], y[:self.nphi], [0.0]])
        e = -np.diff(phi) / self.h
        d = EPS0 * self.eps * e
        d[:self.nf] += self.polarization(y)
        return e, d

    def residual(self, y):
        e, d = self.fields(y)
        p = self.polarization(y)
        gauss = np.diff(d)
        gauss[self.nf - 1] -= self.sigma
        return np.concatenate([gauss, e[:self.nf] - ALPHA * p - BETA * p**3])

    def jacobian(self, y):
        n, nf, cells = self.nphi, self.nf, len(self.h)
        grad = -np.diff(np.eye(cells + 1), axis=0) / self.h[:, None]
        de = np.hstack([grad[:, 1:cells], np.zeros((cells, nf)), grad[:, :1]])
        dd = EPS0 * self.eps[:, None] * de
        dd[:nf, n:n + nf] += np.eye(nf)
        law = de[:nf].copy()
        slope = ALPHA + 3 * BETA * self.polarization(y)**2
        law[:, n:n + nf] -= np.diag(slope)
        return np.vstack([np.diff(dd, axis=0), law])


def newton(stack, y, row, target, maxit):
    """Solve residual = 0 together with row . y = target."""
    for iteration in range(1, maxit + 1):
        matrix = np.vstack([stack.jacobian(y), row])
        rhs = np.append(stack.residual(y), row @ y - target)
        change = np.linalg.solve(matrix, -rhs)
        y = y + change
        if np.max(np.abs(change)) < 1e-11:
            return y, iteration
    return None, maxit


def solve_fixed_voltage(stack, p_guess, v, maxit=500):
    guess = np.concatenate([np.zeros(stack.nphi),
                            p_guess * np.ones(stack.nf), [v]])
    return newton(stack, guess, stack.voltage_row, v, maxit)[0]


def tangent(stack, y, row):
    matrix = np.vstack([stack.jacobian(y), row])
    t = np.linalg.solve(matrix, stack.voltage_row)  # last entry of rhs is 1
    return t / np.sqrt(np.sum(stack.weights * t**2))


def arc_step(stack, y, t, step):
    row = stack.weights * t
    guess = y + step * t
    new, its = newton(stack, guess, row, row @ guess, 10)
    if new is None:
        return None, None, its
    return new, tangent(stack, new, row), its


def trace(stack, v_start, v_end):
    """Follow the solution curve; return accepted segments and rejections."""
    y = solve_fixed_voltage(stack, -0.2, v_start)
    t = tangent(stack, y, stack.voltage_row)
    step, segments, rejected = 0.02, [], 0
    while y[-1] < v_end:
        new, t_new, its = arc_step(stack, y, t, step)
        if new is None or np.sum(stack.weights * t * t_new) < 0.95:
            step, rejected = step / 2, rejected + 1
            assert step > 1e-6 and rejected < 1000
            continue
        segments.append((y, t, step, new, t_new))
        assert len(segments) < 3000
        y, t = new, t_new
        if its <= 4:
            step = min(1.3 * step, 0.06)
    return segments, rejected


def locate(stack, segment, measure):
    """Point inside a segment where measure(y, t) vanishes."""
    y0, t0, step = segment[:3]
    s = brentq(lambda s: measure(*arc_step(stack, y0, t0, s)[:2]),
               0.0, step, xtol=1e-13)
    return arc_step(stack, y0, t0, s)[:2]


def find_folds(stack, segments):
    return [locate(stack, g, lambda y, t: t[-1])
            for g in segments if g[1][-1] * g[4][-1] < 0]


def relaxation_matrix(stack, y):
    """Linearized E - E_L(P) at fixed V after eliminating the potential."""
    j, n, nf = stack.jacobian(y), stack.nphi, stack.nf
    return j[n:, n:n + nf] - j[n:, :n] @ np.linalg.solve(
        j[:n, :n], j[:n, n:n + nf])


def relax(stack, p_start, v, duration=300.0):
    """Integrate dP/dtau = E - E_L(P), solving Gauss's law at each instant."""
    n = stack.nphi
    laplace = stack.jacobian(np.zeros(n + stack.nf + 1))[:n, :n]

    def rate(_, p):
        y = np.concatenate([np.zeros(n), p, [v]])
        y[:n] = np.linalg.solve(laplace, -stack.residual(y)[:n])
        return stack.residual(y)[n:]

    run = solve_ivp(rate, (0, duration), p_start, method="LSODA",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    return run.y[:, -1]


rng = np.random.default_rng(5)
stack = Stack()

# Load-line formulas
length = T_F + T_D * EPS_B / EPS_D
inv_c = T_D / (EPS0 * EPS_D)
A, B = length * ALPHA + inv_c, length * BETA
offset = SIGMA * inv_c
p_fold = np.sqrt(-A / (3 * B))
half_window = 2 / 3 * abs(A) * p_fold
t_crit = EPS0 * EPS_D * abs(ALPHA) * T_F / (1 - EPS0 * EPS_B * abs(ALPHA))


def load_line_roots(v):
    r = np.roots([B, 0, A, offset - v])
    return np.sort(r[np.abs(r.imag) < 1e-9].real)


# Jacobian against complex-step differentiation of the residual
y_test = rng.normal(size=stack.nphi + stack.nf + 1) * 0.2
numeric = np.array([stack.residual(y_test + 1e-30j * unit).imag / 1e-30
                    for unit in np.eye(len(y_test))]).T
assert np.allclose(numeric, stack.jacobian(y_test), atol=1e-11)

# Continuation of the field equations against the load line
segments, rejected = trace(stack, -1.0, 1.0)
curve = [segments[0][0]] + [g[3] for g in segments]
curve_v = np.array([y[-1] for y in curve])
curve_p = np.array([stack.polarization(y).mean() for y in curve])
spread = max(np.ptp(stack.polarization(y)) for y in curve)
curve_error = np.max(np.abs(offset + A * curve_p + B * curve_p**3 - curve_v))
assert spread < 1e-9 and curve_error < 1e-8

# Folds, and regularity of the bordered matrix there
folds = find_folds(stack, segments)
assert len(folds) == 2
for (y, t), sign in zip(folds, (-1, 1)):
    assert abs(stack.polarization(y).mean() - sign * p_fold) < 1e-7
    assert abs(y[-1] - (offset - sign * half_window)) < 1e-9
y_f, t_f = folds[0]
jac_f = stack.jacobian(y_f)
sv_fixed = np.linalg.svd(jac_f[:, :-1], compute_uv=False)[-1]
sv_border = np.linalg.svd(np.vstack([jac_f, stack.weights * t_f]),
                          compute_uv=False)[-1]
assert sv_border > 1e6 * sv_fixed

# All states at zero voltage
states = [locate(stack, g, lambda y, t: y[-1])[0]
          for g in segments if g[0][-1] * g[3][-1] < 0]
state_p = np.array([stack.polarization(y).mean() for y in states])
roots0 = load_line_roots(0.0)
assert len(states) == 3 and np.allclose(np.sort(state_p), roots0, atol=1e-9)

# Fields and relaxation eigenvalues of these states
rates = []
for y, p in zip(states, state_p):
    e, d = stack.fields(y)
    assert np.ptp(d[:stack.nf]) < 1e-10
    assert abs(d[-1] - d[0] - SIGMA) < 1e-10
    assert abs(e[0] + (p + SIGMA) * inv_c / length) < 1e-9
    uniform_rate = -(A + 3 * B * p**2) / length
    layer_rate = -(ALPHA + 3 * BETA * p**2 + 1 / (EPS0 * EPS_B))
    expected = np.sort([uniform_rate] + [layer_rate] * (stack.nf - 1))
    found = np.linalg.eigvals(relaxation_matrix(stack, y))
    assert np.max(np.abs(found.imag)) < 1e-6
    assert np.allclose(np.sort(found.real), expected, atol=1e-6)
    rates.append((found.real.max(), found.real.min()))
assert rates[0][0] < 0 < rates[1][0] and rates[2][0] < 0

# Layered random starting profiles lead only to the three uniform states
hits = np.zeros(3, dtype=int)
for _ in range(100):
    start = rng.uniform(-0.2, 0.2) + rng.uniform(-0.05, 0.05, stack.nf)
    y = solve_fixed_voltage(stack, start, 0.0, 200)
    if y is not None:
        p = stack.polarization(y)
        k = np.argmin(np.abs(roots0 - p.mean()))
        assert np.max(np.abs(p - roots0[k])) < 1e-8
        hits[k] += 1
assert np.all(hits > 0)

# With a large background permittivity a layered solution does exist
eps_b_limit = 1 / (EPS0 * abs(ALPHA))
eps_b_large = 150.0
layered = Stack(eps_b=eps_b_large, sigma=0.0)
halves = np.where(np.arange(layered.nf) < layered.nf // 2, 1.0, -1.0)
y_layer = solve_fixed_voltage(layered, 0.11 * halves, 0.0)
p_layer = layered.polarization(y_layer)
assert np.max(np.abs(layered.residual(y_layer))) < 1e-10
assert p_layer[0] > 0.05 and p_layer[-1] < -0.05

# Critical dielectric thickness: folds below it, none above it
fold_counts = []
for factor in (0.9, 1.1):
    other = Stack(t_d=factor * t_crit)
    fold_counts.append(len(find_folds(other, trace(other, -1.0, 1.0)[0])))
assert fold_counts == [2, 0]

# Time evolution: the middle state decays to either outer state
for push, target in ((-1e-3, roots0[0]), (1e-3, roots0[2])):
    end = relax(stack, stack.polarization(states[1]) + push, 0.0)
    assert np.max(np.abs(end - target)) < 1e-6

# Time evolution just beyond the upper-voltage fold: jump to the far branch
v_jump = y_f[-1] + 0.01
start = stack.polarization(y_f) + rng.uniform(-0.01, 0.01, stack.nf)
p_jump = relax(stack, start, v_jump)
far_root = load_line_roots(v_jump)
assert len(far_root) == 1 and np.max(np.abs(p_jump - far_root[0])) < 1e-6
y_far = solve_fixed_voltage(stack, 0.2, y_f[-1])
p_far = stack.polarization(y_far).mean()
assert abs(p_far + 2 * stack.polarization(y_f).mean()) < 1e-6

# Fixed-voltage sweeps see only the outer branches
sweep_zero = []
for volts in (np.linspace(-1, 1, 41), np.linspace(1, -1, 41)):
    p = np.full(stack.nf, 0.2 * np.sign(volts[0]))
    for i, v in enumerate(volts):
        y = solve_fixed_voltage(stack, p, v)
        assert y is not None
        p = stack.polarization(y)
        assert abs(p.mean()) > p_fold
        if i == 20:
            sweep_zero.append(p.mean())
assert np.allclose(sweep_zero, [roots0[0], roots0[2]], atol=1e-8)

print(f"film, dielectric thickness: {T_F:.1f}, {T_D:.1f} nm")
print(f"eps_b, eps_d: {EPS_B:.0f}, {EPS_D:.0f}")
print(f"alpha: {ALPHA:.1f} V/nm per C/m^2")
print(f"beta: {BETA:.1f} V/nm per (C/m^2)^3")
print(f"interface charge sigma: {SIGMA:.3f} C/m^2")
print(f"zero-field film polarization: {P_ZERO_FIELD:.3f} C/m^2")
print(f"eps0*eps_b*|alpha|: {EPS0 * EPS_B * abs(ALPHA):.4f}")
print(f"L: {length:.3f} nm; C_d: {1 / inv_c:.4f} F/m^2")
print(f"1/C_d: {inv_c:.4f} V m^2/C; sigma/C_d: {offset:.4f} V")
print(f"A: {A:.4f} V/(C/m^2); B: {B:.1f} V/(C/m^2)^3")
print(f"critical dielectric thickness: {t_crit:.4f} nm")
print(f"folds at 0.9 and 1.1 of it: {fold_counts}")
print(f"cells in film, dielectric: {stack.nf}, {len(stack.h) - stack.nf}")
print(f"accepted, rejected steps: {len(segments)}, {rejected}")
print(f"largest load-line mismatch: {curve_error:.1e} V")
print(f"largest P spread in film: {spread:.1e} C/m^2")
for y, t in folds:
    print(f"fold: V = {y[-1]:.5f} V, "
          f"P = {stack.polarization(y).mean():.5f} C/m^2")
print(f"voltage window between folds: {2 * half_window:.5f} V")
print(f"smallest singular value at fold, fixed V: {sv_fixed:.1e}")
print(f"smallest singular value at fold, bordered: {sv_border:.1e}")
print("sample of the curve, in order of travel:")
for i in np.linspace(0, len(curve) - 1, 9).astype(int):
    print(f"  point {i}: V = {curve_v[i]:.4f} V, P = {curve_p[i]:.4f} C/m^2")
print("states at V = 0, in order of travel:")
for y, p, r in zip(states, state_p, rates):
    e, d = stack.fields(y)
    print(f"  P = {p:.5f}, D_film = {d[0]:.5f}, D_diel = {d[-1]:.5f} C/m^2")
    print(f"    E_film = {e[0]:.5f}, E_diel = {e[-1]:.5f} V/nm")
    print(f"    drops: film {e[0] * T_F:.5f}, diel {e[-1] * T_D:.5f} V")
    print(f"    relaxation eigenvalues: max {r[0]:.4f}, min {r[1]:.4f}"
          " V/nm per C/m^2")
print(f"random starts ending at each state: {hits.tolist()} of 100")
print(f"P at V = 0, up and down sweep: {sweep_zero[0]:.5f},"
      f" {sweep_zero[1]:.5f} C/m^2")
print(f"far state at first fold voltage: P = {p_far:.5f} C/m^2")
print(f"jump at V = {v_jump:.5f} V ends at P = {p_jump.mean():.5f} C/m^2")
print(f"eps_b limit for guaranteed uniform P: {eps_b_limit:.2f}")
print(f"layered solution at eps_b = {eps_b_large:.0f}, sigma = 0, V = 0:"
      f" P = {p_layer[0]:.4f} and {p_layer[-1]:.4f} C/m^2")
print("all assertions hold")
```

Running it gives:

```
film, dielectric thickness: 10.0, 1.5 nm
eps_b, eps_d: 20, 30
alpha: -1.0 V/nm per C/m^2
beta: 25.0 V/nm per (C/m^2)^3
interface charge sigma: 0.020 C/m^2
zero-field film polarization: 0.200 C/m^2
eps0*eps_b*|alpha|: 0.1771
L: 11.000 nm; C_d: 0.1771 F/m^2
1/C_d: 5.6470 V m^2/C; sigma/C_d: 0.1129 V
A: -5.3530 V/(C/m^2); B: 275.0 V/(C/m^2)^3
critical dielectric thickness: 3.2279 nm
folds at 0.9 and 1.1 of it: [2, 0]
cells in film, dielectric: 12, 4
accepted, rejected steps: 79, 0
largest load-line mismatch: 1.0e-15 V
largest P spread in film: 2.8e-17 C/m^2
fold: V = 0.40040 V, P = -0.08055 C/m^2
fold: V = -0.17452 V, P = 0.08055 C/m^2
voltage window between folds: 0.57491 V
smallest singular value at fold, fixed V: 3.1e-16
smallest singular value at fold, bordered: 2.5e-02
sample of the curve, in order of travel:
  point 0: V = -1.0000 V, P = -0.1994 C/m^2
  point 9: V = -0.6430 V, P = -0.1852 C/m^2
  point 19: V = -0.1452 V, P = -0.1592 C/m^2
  point 29: V = 0.3051 V, P = -0.1159 C/m^2
  point 39: V = 0.2538 V, P = -0.0274 C/m^2
  point 49: V = -0.1268 V, P = 0.0520 C/m^2
  point 59: V = 0.0388 V, P = 0.1320 C/m^2
  point 69: V = 0.5129 V, P = 0.1677 C/m^2
  point 79: V = 1.0155 V, P = 0.1914 C/m^2
states at V = 0, in order of travel:
  P = -0.14907, D_film = -0.13733, D_diel = -0.11733 C/m^2
    E_film = 0.06626, E_diel = -0.44172 V/nm
    drops: film 0.66258, diel -0.66258 V
    relaxation eigenvalues: max -1.1799, min -6.3136 V/nm per C/m^2
  P = 0.02162, D_film = 0.01783, D_diel = 0.03783 C/m^2
    E_film = -0.02137, E_diel = 0.14243 V/nm
    drops: film -0.21365, diel 0.21365 V
    relaxation eigenvalues: max 0.4516, min -4.6821 V/nm per C/m^2
  P = 0.12745, D_film = 0.11404, D_diel = 0.13404 C/m^2
    E_film = -0.07569, E_diel = 0.50463 V/nm
    drops: film -0.75695, diel 0.75695 V
    relaxation eigenvalues: max -0.7316, min -5.8653 V/nm per C/m^2
random starts ending at each state: [34, 30, 36] of 100
P at V = 0, up and down sweep: -0.14907, 0.12745 C/m^2
far state at first fold voltage: P = 0.16110 C/m^2
jump at V = 0.41040 V ends at P = 0.16172 C/m^2
eps_b limit for guaranteed uniform P: 112.94
layered solution at eps_b = 150, sigma = 0, V = 0: P = 0.0994 and -0.0994 C/m^2
all assertions hold
```
